\section*{Field dip of the lattice heat conductivity from resonant scattering by paramagnetic ions}

\subsection*{Premises and conventions}

I want the change of the phonon heat conductivity $\kappa$ of an insulating crystal when a magnetic field $B$ tunes the splitting of dilute paramagnetic ions through the thermal phonon spectrum. The temperature $T$ is held fixed while $B$ is swept. I write $x=\hbar\omega/k_BT$ for a phonon of angular frequency $\omega$. A dip means $\Delta\kappa=\kappa(B)-\kappa_0<0$, where $\kappa_0$ is the conductivity without resonant scattering. My premises are these.

\begin{enumerate}
\item The phonons are those of an isotropic Debye model: three branches, one speed $v$, mass density $\rho$, and $T$ far below the Debye temperature $\theta_D$.
\item Without the ions each phonon relaxes at the rate $1/\tau_b=v/\ell$, with a mean free path $\ell$ that depends neither on frequency nor on field.
\item Each ion has two levels, split by $\hbar\omega_0=g\mu_BB$, where $B$ is the flux density acting on the ion. The ions are immobile, have number density $N$, and scatter independently and incoherently.
\item Static disorder spreads the splittings uniformly over a band of width $\Delta\omega$ centred on $\omega_0$. The width does not depend on $B$, and $\Delta\omega<2\omega_0$.
\item The local strain $\varepsilon$ flips the ion through $H'=G\varepsilon\sigma_x$, with one coupling energy $G$ for all modes. Here $\sigma_x$ acts in the two-level space, with the Zeeman term along $\sigma_z$.
\end{enumerate}

The ion I have in mind is Fe$^{2+}$ in MgO. Iron has an even atomic number, so Fe$^{2+}$ has an even number of electrons. Kramers' theorem therefore does not forbid a strain matrix element between two states related by time reversal. The two-level ion itself is a model, and I use no measured level scheme of Fe$^{2+}$.

\subsection*{Step 1: conductivity as an integral over frequency}

Let the temperature gradient lie along $z$ and let a phonon travel at angle $\vartheta$ to $z$. With $n_T=1/(e^x-1)$ taken at the local temperature, the stationary Boltzmann equation to first order in the gradient is
\begin{equation}
v\cos\vartheta\,\frac{dT}{dz}\,\frac{\partial n_T}{\partial T}=-\frac{\delta n}{\tau},
\qquad \delta n=n-n_T .
\end{equation}
I solve for $\delta n$, multiply by the energy flux $\hbar\omega v\cos\vartheta$ of one phonon, and sum over modes. The average of $\cos^2\vartheta$ over directions is $1/3$, and the density of modes per volume and frequency is $3\omega^2/(2\pi^2v^3)$. Hence
\begin{equation}
\kappa=\frac{1}{2\pi^2v}\int_0^\infty \omega^2\,\hbar\omega\,\frac{\partial n_T}{\partial T}\,\tau(\omega)\,d\omega .
\end{equation}
Differentiating the Bose function gives
\begin{equation}
\hbar\omega\,\frac{\partial n_T}{\partial T}=k_B\frac{x^2e^x}{(e^x-1)^2}.
\end{equation}
With $\omega=k_BTx/\hbar$ this becomes
\begin{equation}
\kappa=\frac{k_B}{2\pi^2v}\left(\frac{k_BT}{\hbar}\right)^3\int_0^\infty \tau\,F(x)\,dx,
\qquad
F(x)=\frac{x^4e^x}{(e^x-1)^2}=\frac{x^4}{4\sinh^2(x/2)} .
\label{eq:kappa}
\end{equation}
The upper limit is infinity because $T\ll\theta_D$.

For the background alone $\tau=\ell/v$. I expand $e^x/(e^x-1)^2=\sum_{m\ge1}m\,e^{-mx}$ and integrate term by term, which is allowed because all terms are positive:
\begin{equation}
\int_0^\infty F\,dx=\sum_{m=1}^\infty m\,\frac{4!}{m^5}=24\,\zeta(4)=\frac{4\pi^4}{15}.
\end{equation}
The reference conductivity is therefore
\begin{equation}
\kappa_0=\frac{2\pi^2}{15}\,\frac{k_B\ell}{v^2}\left(\frac{k_BT}{\hbar}\right)^3 .
\end{equation}

\subsection*{Step 2: net absorption and the factor $\tanh(x/2)$}

Take ions in resonance with a phonon of frequency $\omega$. Their thermal populations are
\begin{equation}
p_\mp=\frac{e^{\pm x/2}}{2\cosh(x/2)},
\end{equation}
with the lower level labelled by the minus sign. Absorption is proportional to $p_-n$ and emission to $p_+(n+1)$. Both carry the same squared matrix element because $H'$ is Hermitian. Calling the common coefficient $K$, I have
\begin{equation}
\dot n=-K\left[p_-n-p_+(n+1)\right]
=-K(p_--p_+)\left[n-\frac{p_+}{p_--p_+}\right].
\end{equation}
Inserting the populations gives $p_--p_+=\tanh(x/2)$ and $p_+/(p_--p_+)=1/(e^x-1)=n_T$. So the ions drive the mode towards equilibrium at the rate
\begin{equation}
\frac{1}{\tau_r}=K\tanh\frac{x}{2}.
\end{equation}
Stimulated emission from the upper level cancels part of the absorption, and the hyperbolic tangent is what remains.

I must check that the heat current does not disturb the populations I have just used. The rate of change of $p_+$ is a sum over modes of absorption minus emission. At $n=n_T$ each term vanishes. The deviation $\delta n$ is odd under reversal of the wave vector, whereas the squared matrix element is even. The first-order terms then cancel in pairs, and the populations keep their values at the local temperature.

\subsection*{Step 3: the coefficient $K$}

In a volume $V$ one phonon of wave number $q=\omega/v$ has the displacement amplitude $\sqrt{\hbar/(2\rho V\omega)}$, and I take the strain amplitude as $q$ times this. For absorption from a mode with $n$ phonons,
\begin{equation}
|M|^2=G^2q^2\,\frac{\hbar n}{2\rho V\omega}=\frac{G^2\hbar\omega\,n}{2\rho v^2V}.
\end{equation}
Fermi's golden rule gives each ion the rate $(2\pi/\hbar^2)|M|^2\delta(\omega-\omega_j)$, where $\omega_j$ is its splitting frequency. Inside the band there are $NV/\Delta\omega$ ions per unit frequency. Summing over them and dividing by $n$,
\begin{equation}
K=\frac{2\pi}{\hbar^2}\,\frac{G^2\hbar\omega}{2\rho v^2V}\,\frac{NV}{\Delta\omega}
=\frac{\pi G^2N}{\hbar\rho v^2}\,\frac{\omega}{\Delta\omega}.
\end{equation}
Outside the band $K=0$.

\subsection*{Step 4: the missing band}

Both collision terms have the form $-\delta n/\tau_i$, so their rates add. I define the ratio of resonant to background scattering,
\begin{equation}
s(x)=\frac{\tau_b}{\tau_r}=a\,x\tanh\frac{x}{2},
\qquad
a=\frac{\pi G^2N\ell}{\hbar\rho v^3}\,\frac{k_BT}{\hbar\Delta\omega}.
\label{eq:s}
\end{equation}
Inside the band $\tau=\tau_b/(1+s)$, and the lost fraction of a mode's contribution is $s/(1+s)$. Let $x_0=\hbar\omega_0/k_BT$ and $\delta=\hbar\Delta\omega/k_BT$. Subtracting \eqref{eq:kappa} with and without the ions,
\begin{equation}
-\frac{\Delta\kappa}{\kappa_0}=\frac{15}{4\pi^4}\int_{x_0-\delta/2}^{x_0+\delta/2}F(x)\,\frac{s(x)}{1+s(x)}\,dx .
\label{eq:full}
\end{equation}

If $s\gg1$ throughout the band, the fraction tends to 1: the band is opaque and all its phonons are lost to heat transport. If the band is also narrow, so that $F$ can be replaced by its value at the centre,
\begin{equation}
\boxed{\;-\frac{\Delta\kappa}{\kappa_0}=\frac{15}{4\pi^4}\,\frac{\hbar\Delta\omega}{k_BT}\,
\frac{x_0^4e^{x_0}}{(e^{x_0}-1)^2},\qquad x_0=\frac{g\mu_BB}{k_BT}\;}
\label{eq:dip}
\end{equation}
The factor $\tanh(x/2)$ has dropped out of the depth. It still sets the scattering rate, but an opaque band loses nothing more when that rate changes.

\subsection*{Step 5: position of the minimum}

At fixed $T$ the prefactor in \eqref{eq:dip} is constant, so I maximise $F$:
\begin{equation}
\frac{d\ln F}{dx}=\frac4x-\coth\frac x2=0
\quad\Longrightarrow\quad x\coth\frac x2=4 .
\end{equation}
There is one solution, because
\begin{equation}
\frac{d}{dx}\left(x\coth\frac x2\right)=\frac{\sinh x-x}{2\sinh^2(x/2)}>0\qquad(x>0),
\end{equation}
and $x\coth(x/2)$ rises from 2 at $x\to0$ without bound. The slope of $\ln F$ is positive below the solution and negative above it, so the solution is the maximum of $F$ and the minimum of $\kappa$. Numerically
\begin{equation}
x_m=3.830,\qquad \frac{B_m}{T}=\frac{x_mk_B}{g\mu_B}.
\end{equation}
For $g=2$ the ratio is 2.85 T/K. The function $F$ has half its maximum at $x=$ 1.78 and $x=$ 6.75, which gives the two fields of half depth at the same $T$.

A temperature sweep at fixed $B$ has a different extremum for the relative dip. There $\delta=x_0\,\Delta\omega/\omega_0$ grows in proportion to $x_0$, so I maximise $xF$ instead. The condition becomes $x\coth(x/2)=5$, with the solution $x=$ 4.93.

\subsection*{Step 6: what the net-absorption factor does in a transparent band}

For $s\ll1$ the lost fraction is $s$ itself, and the hyperbolic tangent enters the depth. Since
\begin{equation}
F(x)\tanh\frac x2=\frac{x^4}{2\sinh x},
\end{equation}
the narrow-band dip is
\begin{equation}
-\frac{\Delta\kappa}{\kappa_0}=\frac{15}{4\pi^4}\,\delta\,a\,\frac{x_0^5}{2\sinh x_0}.
\end{equation}
The product $\delta a$ does not contain $\Delta\omega$, so a transparent line removes an amount of heat conduction that is independent of its width. The extremum obeys $x\coth x=5$, with the solution $x=$ 4.9995. To see the effect of the hyperbolic tangent separately, I can replace $K$ by a constant. The extremum then obeys $x\coth x=4$, or $x=$ 3.997, to be compared with $x_m$.

For any $s$ in a narrow band the extremum lies between the opaque and transparent results. Using $d\ln s/dx=1/x+1/\sinh x$, I find
\begin{equation}
\frac{d}{dx}\ln\frac{Fs}{1+s}=\frac4x-\coth\frac x2+\frac{1}{1+s}\left(\frac1x+\frac1{\sinh x}\right).
\end{equation}
The last term is positive, so the slope is positive for all $x\le x_m$. Replacing $1/(1+s)$ by 1 makes the right side larger and turns it into $5/x-\coth x$. This is zero or negative at and beyond the transparent solution. The maximum of the loss must therefore lie between the two.

\subsection*{Step 7: illustration for a model of Fe$^{2+}$ in MgO}

I take $T=$ 2 K. The host enters through two compiled values (Råsander 2015): the Debye temperature, 945 K, and the elastic constant $C_{44}=$ 157 GPa. I set $\rho v^2=C_{44}$, the stiffness of a shear wave along a cube axis. The ratio $\theta_D/T$ is 472. The integral of $F$ up to $x=$ 40 already agrees with $4\pi^4/15$ to a relative accuracy of $10^{-9}$, so the infinite upper limit is justified here.

The remaining inputs are assumed parameters of the model:
\begin{itemize}
\item $g=$ 2, $G=$ 100 meV and $N=$ 0.001 nm$^{-3}$ for the ions;
\item $\hbar\Delta\omega=$ 0.02 meV for the band;
\item $v=$ 6600 m/s and $\ell=$ 1 mm for the phonons.
\end{itemize}

The minimum then lies at
\begin{equation}
B_m=\frac{x_mk_BT}{g\mu_B}=5.70\ \mathrm{T},
\end{equation}
where the splitting is 0.660 meV.

Next I check the two conditions behind \eqref{eq:dip}. From \eqref{eq:s} the scattering ratio at the centre is $s(x_m)=$ 233, so the band is opaque. Its reduced width is $\delta=$ 0.116. At the maximum of $F$ the first correction for finite width is the relative change
\begin{equation}
\frac{\delta^2}{24}\,\frac{F''}{F}
=\frac{\delta^2}{24}\left[-\frac{4}{x_m^2}+\frac{1}{2\sinh^2(x_m/2)}\right],
\end{equation}
which amounts to -0.013 per cent.

The boxed formula gives a relative dip of 2.18 per cent. The integral \eqref{eq:full}, with the finite scattering ratio kept, gives 2.17 per cent. The two agree to better than 1 per cent of the dip. The narrow-band extremum with finite $s$ lies at 5.71 T, above $B_m$ as Step 6 requires. The same integral at half and at twice the field $B_m$ completes the picture:

\begin{center}
\begin{tabular}{ccc}
$B$ (T) & $x_0$ & $-\Delta\kappa/\kappa_0$ (per cent)\\
\hline
2.85 & 1.92 & 1.20\\
5.70 & 3.83 & 2.17\\
11.4 & 7.66 & 0.724
\end{tabular}
\end{center}

The reference conductivity of the model is $\kappa_0=$ 7.49 W/(m\,K), so the field $B_m$ lowers it by 0.163 W/(m\,K). These numbers belong to the two-level model with the stated parameters.